# Spurious splitting of a p level from a truncated GW sum

## Problem

The correlation part of a GW self-energy can be written as a sum over orbitals. Suppose that the sum over the empty ones is stopped at some finite number. This exercise asks what happens when the last orbital kept lies inside a degenerate shell.

**Setting.** A closed-shell ion is spherical, and spin-orbit coupling is left out. Its lowest empty level is a p level with real orbitals

$$\phi_i(\mathbf r)=\sqrt{\tfrac{3}{4\pi}}\,R(r)\,n_i,\qquad i=x,y,z,\qquad \mathbf n=\mathbf r/r .$$

The screened interaction is described by excitations $s$ of the ion, with energies $\Omega_s>0$ and real transition densities $\rho_s$. It is computed once from complete shells and held fixed when the self-energy sum is cut. In atomic units the coupling of an orbital pair to an excitation is

$$w^s_{in}=\int\!\!\int \frac{\phi_i(\mathbf r)\phi_n(\mathbf r)\,\rho_s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',$$

with spin factors absorbed in $\rho_s$. The correlation self-energy within the p level is

$$\Sigma_{ij}(\omega)=\sum_n\sum_s\frac{w^s_{in}w^s_{jn}}{\omega-\varepsilon_n\mp\Omega_s},\tag{1}$$

with the upper sign for empty $n$ and the lower sign for occupied $n$. The starting point is Hartree-Fock, whose exchange is already that of GW, so the quasiparticle energies obey $E_i=\varepsilon+\Sigma_{ii}(E_i)$ when $\Sigma$ is diagonal. Here $\varepsilon$ is the Hartree-Fock energy of the p level.

**(a)** Show that $\Sigma$ is a multiple of the unit matrix if every shell in the sum is complete.

**(b)** Consider one empty p shell with orbitals $\phi'_a$, radial function $R'$ and energy $\varepsilon'$. Show that its kernel $K_{ia,jb}=\sum_s w^s_{ia}w^s_{jb}/(\omega-\varepsilon'-\Omega_s)$ is fixed by two numbers:

$$K_{ia,jb}=A\,\delta_{ia}\delta_{jb}+B\left[\tfrac12(\delta_{ij}\delta_{ab}+\delta_{ib}\delta_{ja})-\tfrac13\delta_{ia}\delta_{jb}\right].\tag{2}$$

**(c)** Keep $k=1$ or $2$ real members of this shell. Find the eigenvalues of its contribution to $\Sigma$ and decide whether the splitting can vanish. What changes if the one kept orbital is $(\phi'_x+i\phi'_y)/\sqrt2$?

**(d)** Suppose that only the diagonal elements of $\Sigma$ are used. How does the splitting they show depend on the direction of a single kept orbital?

**(e)** For the 4p level of Ga⁺, computed in the def2-TZVP basis with direct random-phase screening, $\varepsilon=-5.287$ eV. The next empty p shell, called 5p, lies at $4.223$ eV and has $A=-0.05419$ eV and $B=-0.01006$ eV at $\omega=\varepsilon$. Find the error made by ending the sum inside 5p, and compare it with effects left out of the model.

**(f)** Does averaging over the three energies repair the result? Give a rule for ending the sum.

## Solution

### (a) Complete shells

Let $O$ be the matrix of a rotation, which turns $\phi_i$ into $\sum_j\phi_jO_{ji}$. The same rotation turns the intermediate orbitals into $\sum_m\phi_mU_{mn}$ and the transition densities into $\sum_t\rho_tV_{ts}$. If all shells are complete, $U$ and $V$ are orthogonal matrices that mix only members of equal energy. The Coulomb integral does not change when everything in it is rotated together, so

$$w^s_{in}=\sum_{jmt}O_{ji}U_{mn}V_{ts}\,w^t_{jm}.$$

Insert this for both factors in (1). The denominators are constant within each multiplet, so the sums over $n$ and $s$ act only on the matrices and give $\sum_nU_{mn}U_{m'n}=\delta_{mm'}$ and $\sum_sV_{ts}V_{t's}=\delta_{tt'}$. What remains is

$$\Sigma=O^{T}\Sigma\,O .$$

Take a half turn about $z$. It reverses $x$ and $y$, so $\Sigma_{xz}=-\Sigma_{xz}=0$ and $\Sigma_{yz}=0$. A half turn about $x$ gives $\Sigma_{xy}=0$ in the same way. A turn by 120° about $(1,1,1)$ permutes the axes, so $\Sigma_{xx}=\Sigma_{yy}=\Sigma_{zz}$. Hence $\Sigma$ is a multiple of the unit matrix and the three quasiparticle energies coincide.

The proof needs one property of the kept set: the rotations used must map it into itself. If a shell is cut so that these rotations lead out of the kept set, $U$ is no longer an orthogonal matrix within that set, and the argument stops. Symmetry has then been broken by the list of orbitals, although the Hamiltonian and $W$ still have it.

### (b) The kernel of one p shell

An excitation of a spherical closed-shell ion has an angular momentum $L$, and its transition density is $f(r)Y_{LM}(\mathbf n)$ with a real harmonic, or zero. The Coulomb potential of this density has the same angular form, $V(r)Y_{LM}(\mathbf n)$. Therefore

$$w^s_{ia}=\frac{3}{4\pi}\int RR'V\,r^2dr\int n_in_a\,Y_{LM}\,d\Omega .$$

Write $n_in_a=\tfrac13\delta_{ia}+(n_in_a-\tfrac13\delta_{ia})$. The first part has $L=0$ and the second has $L=2$, so no other excitations couple.

For $L=0$ the harmonic is a constant and $\int n_in_a\,d\Omega=\tfrac{4\pi}{3}\delta_{ia}$. The coupling is $w^s_{ia}=\alpha_s\delta_{ia}$.

For $L=2$ write $Y_{2M}=c\sum_{kl}S^M_{kl}n_kn_l$, where the five matrices $S^M$ are symmetric, traceless and orthonormal, $\sum_{kl}S^M_{kl}S^{M'}_{kl}=\delta_{MM'}$. With

$$\int n_in_an_kn_l\,d\Omega=\tfrac{4\pi}{15}(\delta_{ia}\delta_{kl}+\delta_{ik}\delta_{al}+\delta_{il}\delta_{ak})$$

the first term meets the trace of $S^M$ and vanishes, and the other two are equal. The angular integral is $\tfrac{8\pi c}{15}S^M_{ia}$, so $w^{M}_{ia}=\beta S^M_{ia}$, with one $\beta$ for the five members of a multiplet.

The sum $\sum_MS^M_{ia}S^M_{jb}$ projects a matrix onto its symmetric traceless part. That part of a matrix $X$ is $\tfrac12(X_{ia}+X_{ai})-\tfrac13\delta_{ia}\,\mathrm{tr}X$. Writing it as a sum over $X_{jb}$ shows that

$$\sum_MS^M_{ia}S^M_{jb}=\tfrac12(\delta_{ij}\delta_{ab}+\delta_{ib}\delta_{ja})-\tfrac13\delta_{ia}\delta_{jb}.$$

This is the bracket in (2), and the two constants are

$$A=\sum_{L=0}\frac{\alpha_s^2}{\omega-\varepsilon'-\Omega_s},\qquad B=\sum_{L=2\ \text{multiplets}}\frac{\beta_s^2}{\omega-\varepsilon'-\Omega_s}.\tag{3}$$

If $\omega$ lies below all poles $\varepsilon'+\Omega_s$, every denominator is negative, so $A\le0$ and $B\le0$.

### (c) A shell that is cut

Let the kept orbitals be $\sum_ac_a\phi'_a$ with orthonormal real vectors $\mathbf c$, and let $P_{ab}=\sum c_ac_b$ be the projector onto them. It is symmetric, with $\mathrm{tr}P=k$. The contribution to (1) is $\sum_{ab}K_{ia,jb}P_{ab}$. The terms of (2) give

$$\delta_{ia}\delta_{jb}\to P_{ij},\qquad \delta_{ij}\delta_{ab}\to k\,\delta_{ij},\qquad \delta_{ib}\delta_{ja}\to P_{ji}=P_{ij}.$$

The coefficient of $P$ is $A+\tfrac12B-\tfrac13B$, so

$$\Sigma^{(k)}=D\,P+\tfrac12kB\,\mathbb 1,\qquad D=A+\tfrac16B.\tag{4}$$

For $k=1$ the direction of the kept orbital has eigenvalue $D+\tfrac12B=A+\tfrac23B$, and the two perpendicular directions have $\tfrac12B$. For $k=2$ the kept plane has $D+B$ twice, and the remaining direction has $B$. For $k=3$ the projector is the unit matrix and all three eigenvalues are $D+\tfrac32B=A+\tfrac53B$, as (a) requires.

The splitting is $D$ for both partial sets. Below the poles $A$ and $B$ cannot cancel, so $D=0$ requires $A=B=0$, that is, a shell that does not couple at all. Above some of the poles the terms in (3) have mixed signs, and $D$ can pass through zero at particular frequencies.

The monopole term $A$ explains the direction of the effect. It couples $\phi_i$ only to the partner $\phi'_i$ of the same orientation. An orbital whose partner is kept is lowered by this channel, and an orbital whose partner is missing is not. The quadrupole term also couples different orientations.

**A complex kept orbital.** For a complex intermediate orbital the second factor in (1) is complex conjugated. For $\mathbf c=(1,i,0)/\sqrt2$ the projector is therefore $P_{ab}=c_ac_b^*$, and $P_{ji}$ is no longer $P_{ij}$. Before the two are combined, the result reads

$$\Sigma=(A-\tfrac13B)P+\tfrac12BP^{T}+\tfrac12B\,\mathbb 1 .$$

Since $\sum_ac_a^2=0$, we have $P\mathbf c=\mathbf c$, $P^T\mathbf c=0$, $P\mathbf c^*=0$ and $P^T\mathbf c^*=\mathbf c^*$. The eigenvalues are $A+\tfrac16B$ for $\mathbf c$, $B$ for $\mathbf c^*$ and $\tfrac12B$ for $z$. In general the level now splits into three.

**Other shells.** A cut inside a larger shell need not split the p level. The orbitals $xy$, $yz$, $zx$ of a d shell are mapped into themselves, up to signs, by the three rotations used in (a). Keeping these three of the five d orbitals therefore leaves the p level degenerate. For a p shell and real orbitals no such exception exists below the poles.

### (d) Diagonal elements

For one orbital kept along the unit vector $\mathbf m$, $P_{ij}=m_im_j$ and

$$\Sigma_{ii}=D\,m_i^2+\tfrac12B,\qquad \Sigma_{ij}=D\,m_im_j\quad(i\ne j).$$

The eigenvalues do not depend on $\mathbf m$, but the diagonal elements do. Along $z$ they differ by $|D|$. Along $(1,2,2)/3$ the squares are $\tfrac19,\tfrac49,\tfrac49$, and the difference is $|D|/3$. Along $(1,1,1)/\sqrt3$ the diagonal elements are equal, and the broken symmetry sits in the off-diagonal elements $D/3$.

Any orthonormal set of three orbitals is a valid solution for a degenerate shell, so the direction that happens to be kept has no physical meaning. Energies taken from the diagonal depend on it. Three equal diagonal energies are therefore no proof that the shells were complete.

### (e) The 4p level of Ga⁺

**Size of the splitting.** At $\omega=\varepsilon$

$$D=-0.05419-\tfrac16(0.01006)=-0.0559\ \text{eV}.$$

The lowest screening excitation is at 15.748 eV, so the lowest possible pole of the 5p part is at $4.223+15.748=19.97$ eV. This is far above $\omega=-5.287$ eV, and the sign argument of (c) applies.

The value of $D$ can be reached without a sum over excitations. With $x=\varepsilon'-\omega>0$,

$$\frac{1}{x+\Omega}=\frac2\pi\int_0^\infty\frac{x\,\Omega}{(x^2+\nu^2)(\Omega^2+\nu^2)}\,d\nu ,$$

which turns each term into an integral over the screened interaction at imaginary frequency $i\nu$. Solving the Dyson equation for that interaction at each $\nu$ and integrating gives $-0.05586$ eV, the same as the sum over poles to the digits shown.

**From self-energy to quasiparticle energy.** Keep all shells below 5p and the $z$ member of 5p. Then $\Sigma$ is diagonal. Let $g(\omega)=\Sigma_{xx}(\omega)$, so that $\Sigma_{zz}=g+D$. Subtracting $E_x=\varepsilon+g(E_x)$ from $E_z=\varepsilon+g(E_z)+D(E_z)$ and expanding $g$ to first order about $E_x$ gives

$$E_z-E_x\approx g'(E_x)(E_z-E_x)+D(E_z)\ \Rightarrow\ E_z-E_x\approx Z\,D(E_z),\quad Z=\frac{1}{1-g'(E_x)} .$$

With $Z=0.9776$ and $D(E_z)=-0.05548$ eV this is $-0.0542$ eV. The quasiparticle equations solved without the expansion give, in eV:

| 5p members kept | $E_x$ | $E_y$ | $E_z$ | mean |
|---|---|---|---|---|
| none | −5.4784 | −5.4784 | −5.4784 | −5.4784 |
| $z$ | −5.4833 | −5.4833 | −5.5376 | −5.5014 |
| $z,x$ | −5.5424 | −5.4882 | −5.5424 | −5.5244 |
| $z,x,y$ | −5.5473 | −5.5473 | −5.5473 | −5.5473 |

The spurious splitting is 54 meV. With one member kept, one energy lies below the other two; with two kept, one lies above. The fourth decimal serves to show the pattern and is not an accuracy of the method.

**Other places to cut.** Let all lower shells be complete and add the members of the next shell one at a time, those of a d shell in the order $xy$, $yz$, $3z^2-r^2$, $zx$, $x^2-y^2$. The largest eigenvalue spread of $\Sigma(\varepsilon)$ met on the way is 86 meV for a cut inside 4p itself, 85 meV inside 4d, 56 meV inside 5p and 40 meV inside 5d. In a d shell the spread depends on which members are kept, as the set $xy$, $yz$, $zx$ in (c) shows, so the d values belong to this order; other subsets of the same five orbitals give up to 171 meV in 4d and 79 meV in 5d. The spread does not fall steadily with energy: a cut inside 6d at 62 eV gives 3 meV, and one inside 6p at 91 eV gives 29 meV. At every shell boundary the spread is below $10^{-11}$ eV, which is rounding error.

**The model beside the real atom.** Gallium is the cation of GaAs and GaN. The computed level is the energy for adding an electron to free Ga⁺, hence minus the ionization energy of the neutral atom, which is measured to be roughly 6 eV. With all empty orbitals of the basis the calculation gives −5.80 eV. Some of the effects left out compare as follows; self-consistency is not among those listed.

- *Basis.* The larger def2-QZVP basis moves the level by −0.087 eV, to −5.89 eV; the limit of a complete basis was not determined. The empty levels above zero energy are discretized pieces of a continuum, so 54 meV belongs to this basis and is no property of gallium. In def2-QZVP the largest $|D|$ of any p shell other than 4p is 39 meV. Add one diffuse s, p and d function to def2-TZVP, each with the smallest exponent of its kind divided by a number between 2.5 and 4. The next p shell is then a bound level between −1.4 and −1.7 eV with $|D|$ of only 10 to 15 meV, while a continuum shell between about 5.5 and 6.7 eV has 42 to 47 meV. The size of the error thus depends strongly on the basis and on the shell that is cut.
- *Screening.* Direct random-phase screening on Hartree-Fock energies puts the lowest excitation at 15.7 eV. With exchange included in the response (time-dependent Hartree-Fock) it lies at 8.0 eV. That response lowers the level by 0.21 eV, to −6.01 eV (−6.10 eV in def2-QZVP), and in def2-TZVP it raises $|D|$ of 5p from 56 to 73 meV.
- *Vertex terms.* Second-order exchange with the unscreened interaction is 0.078 eV in def2-TZVP and 0.107 eV in def2-QZVP, so it is about 0.1 eV and not converged with the basis. It is a scale for what GW omits, not a correction to be added.
- *Scalar relativity.* It shifts the Hartree-Fock level by about 0.03 eV. The uncontracted def2-SVP, def2-TZVP and def2-QZVP bases give 0.022, 0.034 and 0.030 eV.
- *Spin-orbit coupling.* In the electrostatic field of the ion it splits 4p by 0.085 eV in def2-TZVP and 0.083 eV in def2-QZVP; the measured fine-structure interval of neutral gallium is larger, about 0.10 eV.

All but the last respect rotational symmetry and move the three energies together. Spin-orbit coupling splits the level physically, and the spurious splitting found in def2-TZVP is more than half as large. The two could be confused in a calculation that includes both. Symmetry then demands equal energies within each spin-orbit multiplet, no longer among all p states.

In a crystal the spherical assumption fails. Part (a) used only half turns about the axes and 120° turns, which the zincblende structure of GaAs possesses. A threefold level at the zone centre thus stays degenerate, without spin-orbit coupling, if the bands and wave vectors in the sum and in $W$ form sets that these rotations map into themselves. Equation (2) used all rotations, so the value of $D$ does not carry over. In wurtzite GaN the hexagonal axis permits a real splitting of p states, and the requirement of three equal energies lapses. How large these crystal effects are was not computed here.

### (f) Averaging, and where to stop

The trace of (4) is $kD+\tfrac32kB=k(A+\tfrac53B)$. At fixed $\omega$ the mean over the triplet is therefore $k/3$ of the contribution of the complete shell. The table shows this to good accuracy for the energies too: completing 5p lowers the level by 68.9 meV, and the first member lowers the mean by 23.0 meV.

Averaging thus restores equal energies but not the missing part. With one member kept, the mean is still 46 meV above the value for the complete shell. Degeneracy is also no sign of convergence. With 5p complete the level is at −5.547 eV, and the remaining empty orbitals of the same basis lower it by another 0.255 eV.

The rule is to list the orbital energies around the intended end of the sum and to stop in a gap between multiplets. This guarantees the degeneracy if $W$ is built from complete multiplets as well. A small change between neighbouring stopping points does not show that the sum has converged, because a shell that contributes little can be followed by one that contributes much. In def2-TZVP the 5s shell adds only −10 meV to the self-energy at −5.80 eV, and the 4d shell right after it adds −290 meV. It is safer to keep all orbitals of the basis where this is affordable, and the basis must be enlarged as well: the last two stopping points in def2-TZVP differ by only 3 meV, while def2-QZVP moves the level by 87 meV. If energies that symmetry requires to be equal come out different, the kept set is the first thing to examine; if they come out equal, the off-diagonal elements of $\Sigma$ should be examined too, for the reason found in (d). The values used here are listed in the numerical output below, except the 5s and 4d contributions, the 3 meV between the last two stopping points, and those quoted in (e) for added diffuse functions, for exchange in the screening, for other subsets of d orbitals, for second-order exchange and spin-orbit coupling in def2-QZVP and for relativity in the two larger bases.

## Calculated quantities

```
Ga+ ion, GW from Hartree-Fock, def2-TZVP
occupied / empty orbitals: 15 / 33
Hartree-Fock 4p energy: -5.2870 eV
lowest screening excitation: 15.748 eV
empty p shells at omega = Hartree-Fock 4p energy:
 4p: level -5.287, A -0.07750, B -0.04891, D -0.08566 eV
 5p: level 4.223, A -0.05419, B -0.01006, D -0.05586 eV
 6p: level 91.199, A -0.02919, B -0.00093, D -0.02934 eV
largest eigenvalue spread of Sigma for cuts inside a shell:
 4p (3 members), level -5.287 eV: 0.08566 eV
 4d (5 members), level 2.036 eV: 0.08531 eV
 5p (3 members), level 4.223 eV: 0.05586 eV
 5d (5 members), level 19.689 eV: 0.03963 eV
 4f (7 members), level 23.013 eV: 0.01665 eV
 6d (5 members), level 62.384 eV: 0.00280 eV
 6p (3 members), level 91.199 eV: 0.02934 eV
largest spread at shell boundaries: 4.4e-12 eV
shell cut in the worked example: 5p
complete-shell value A+5B/3: -0.07096 eV
D from imaginary-axis integral: -0.05586 eV
quasiparticle energies x, y, z (eV), members kept z, x, y:
 0 kept: -5.47841, -5.47841, -5.47841; mean -5.47841
 1 kept: -5.48331, -5.48331, -5.53755; mean -5.50139
 2 kept: -5.54244, -5.48821, -5.54244; mean -5.52436
 3 kept: -5.54732, -5.54732, -5.54732; mean -5.54732
E_z - E_x with z kept: -0.05424 eV = -54.24 meV
Z: 0.9776; D at E_z: -0.05548 eV; Z*D: -0.05423 eV
4p energy with all empty orbitals: -5.8022 eV
one kept orbital along an axis: diagonal spread, eigenvalue spread
 [0, 0, 1]: 0.05586 eV, 0.05586 eV
 [1, 2, 2]: 0.01862 eV, 0.05586 eV
 [1, 1, 1]: 0.00000 eV, 0.05586 eV
neglected effects:
 spin-orbit splitting of 4p: 0.0854 eV
 scalar-relativistic shift of 4p: 0.0219 eV
 bare second-order exchange: 0.0784 eV
 4p energy in def2-QZVP: -5.8894 eV, change -0.0872 eV
 largest |D| in def2-QZVP, 4p shell excluded: 0.03883 eV
```
